# Voronkov's critical ratio of growth speed to temperature gradient: a numerical check

```python
"""
Result under test: behind a growing crystal front the surviving point-defect
excess (vacancies minus self-interstitials) changes sign at
    speed/gradient = E (DI CI - DV CV) / (kB Tm^2 (CV - CI)).
CV, CI : equilibrium concentrations at the front (melting temperature Tm)
DV, DI : diffusivities there, cm^2/s;  E : mean formation energy, eV
L      : decay length kB Tm^2 / (E gradient) of the equilibrium concentrations
Inside the program concentrations are in units of CI; lengths in cm, times in s.
"""
import math
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy.integrate import odeint
from scipy.optimize import brentq
from scipy import constants as const

kB = const.k / const.e
Tm = 1685.0
E_vac, E_int = 3.9, 4.1
E = 0.5 * (E_vac + E_int)
CV_cm3, CI_cm3 = 8.0e14, 6.0e14
DV, DI = 4.0e-5, 5.0e-4
grad = 30.0                                  # K/cm
silicon = (CV_cm3 / CI_cm3, 1.0, DV, DI)
MM_MIN = 600.0                               # cm/s to mm/min


def decay_length(gradient):
    return kB * Tm**2 / (E * gradient)


def critical_formula(crystal, gradient):
    cv, ci, dv, di = crystal
    return gradient * E * (di * ci - dv * cv) / (kB * Tm**2 * (cv - ci))


def excess_profile(speed, far, crystal, gradient, linear_T=False, mig=(0.0, 0.0)):
    """Local-equilibrium transport integrated from deep crystal to the front."""
    cv, ci, dv0, di0 = crystal
    depth = 10 * decay_length(gradient)

    def slope(y, x):
        z = depth - x
        if linear_T:
            T = Tm - gradient * z
            dT = -gradient
        else:
            T = 1 / (1 / Tm + gradient * z / Tm**2)
            dT = -gradient * T * T / Tm**2
        beta = (1 / T - 1 / Tm) / kB
        product = cv * ci * math.exp(-2 * E * beta)
        d_product = product * 2 * E * dT / (kB * T * T)
        dv = dv0 * math.exp(-mig[0] * beta)
        di = di0 * math.exp(-mig[1] * beta)
        d = float(y[0])
        total = math.sqrt(d * d + 4 * product)
        d_eff = (dv * (total + d) + di * (total - d)) / (2 * total)
        return [-(speed * (d - far) + (di - dv) * d_product / total) / d_eff]

    x = np.linspace(0, depth, 101)
    y = odeint(slope, [far], x, rtol=1e-10, atol=1e-12, mxstep=20000)[:, 0]
    return (depth - x)[::-1], y[::-1]


def critical_search(crystal, gradient, **kw):
    """Speed at which zero far excess fits the concentrations at the front."""
    d0 = crystal[0] - crystal[1]
    return brentq(lambda v: excess_profile(v, 0.0, crystal, gradient, **kw)[1][0] - d0,
                  1e-5, 1e-1, xtol=1e-13, rtol=1e-10)


def far_excess(speed, crystal, gradient):
    d0 = crystal[0] - crystal[1]
    return brentq(lambda f: excess_profile(speed, f, crystal, gradient)[1][0] - d0,
                  -20.0, 20.0, xtol=1e-12)


def two_species(speed, rate_number, far_guess, n=3000):
    """Original two balances with finite recombination, finite volumes, Newton.
    rate_number = recombination coefficient * CI * L^2 / DI."""
    cv, ci, dv, di = silicon
    length = decay_length(grad)
    z = 8 * length * np.expm1(4 * np.linspace(0, 1, n + 1)) / np.expm1(4)
    h = np.diff(z)
    volume = np.append((h[:-1] + h[1:]) / 2, h[-1] / 2)

    def transport(D):
        left = np.append(speed / 2 + D / h, speed)
        right = speed / 2 - D / h
        face = sp.diags([left, right], [0, 1])
        div = sp.diags([np.ones(n + 1), -np.ones(n)], [0, -1])
        m = (div @ face).tocsc()
        return m[1:, 1:], m[1:, 0].toarray().ravel()

    AV, inflow_V = transport(dv)
    AI, inflow_I = transport(di)
    decay = np.exp(-z[1:] / length)
    product = cv * ci * decay**2
    guess = far_guess + (cv - ci - far_guess) * decay
    total = np.sqrt(guess**2 + 4 * product)
    a, b = (total + guess) / 2, (total - guess) / 2
    k = volume * rate_number * di / length**2
    for _ in range(80):
        react = k * (a * b - product)
        res = np.concatenate([AV @ a + inflow_V * cv + react,
                              AI @ b + inflow_I * ci + react])
        jac = sp.bmat([[AV + sp.diags(k * b), sp.diags(k * a)],
                       [sp.diags(k * b), AI + sp.diags(k * a)]], format="csc")
        step = spsolve(jac, -res)
        a_new = np.maximum(a + step[:n], 0.2 * a)
        b_new = np.maximum(b + step[n:], 0.2 * b)
        change = max(np.max(abs(a_new - a)), np.max(abs(b_new - b)))
        a, b = a_new, b_new
        if change < 1e-10:
            return a[-1] - b[-1]
    raise AssertionError("two-species solver did not converge")


L = decay_length(grad)
d0 = silicon[0] - silicon[1]
vc = critical_formula(silicon, grad)

# critical speed: root search against the formula, two gradients, two crystals
vc_num = critical_search(silicon, grad)
assert abs(vc_num / vc - 1) < 1e-5
for crystal, g in ((silicon, 75.0), ((2.0, 1.0, 1e-5, 2e-4), 30.0)):
    assert abs(critical_search(crystal, g) / critical_formula(crystal, g) - 1) < 1e-5

# at the critical speed the excess decays as one exponential
z, prof = excess_profile(vc, 0.0, silicon, grad)
profile_error = np.max(abs(prof - d0 * np.exp(-z / L)))
assert profile_error < 1e-4

# signs, and slope of the far excess at the critical speed
ratios = (0.8, 0.9, 1.1, 1.2, 2.0)
far = {r: far_excess(r * vc, silicon, grad) for r in ratios}
assert all((far[r] > 0) == (r > 1) for r in ratios)
d_front = (DV * silicon[0] + DI) / (silicon[0] + 1)
kappa = 1 / (1 + d_front / (vc * L))
eps = 0.002
slope_num = (far_excess(vc * (1 + eps), silicon, grad)
             - far_excess(vc * (1 - eps), silicon, grad)) / (2 * eps)
assert abs(slope_num / (kappa * d0) - 1) < 1e-3

# bound on the decaying part of the excess
z, prof = excess_profile(1.2 * vc, far[1.2], silicon, grad)
bound = (DI - DV) * math.sqrt(silicon[0]) * np.exp(-z / L) / (1.2 * vc * L)
assert np.all(prof - far[1.2] > -1e-8) and np.all(prof - far[1.2] < bound + 1e-8)

# one inequality broken: no change of sign at any of the speeds tried
speeds = [f * vc for f in (0.3, 1.0, 10.0)]
assert all(far_excess(v, (5 / 6, 1.0, DV, DI), grad) < 0 for v in speeds)
assert all(far_excess(v, (8 / 6, 1.0, DI, DV), grad) > 0 for v in speeds)

# original two-species balances approach the local-equilibrium results
ex3 = two_species(vc, 1e3, 0.0)
ex4 = two_species(vc, 1e4, 0.0)
assert abs(ex3) < 0.03 * d0 and abs(ex4) < 0.2 * abs(ex3)
ex_fast = two_species(1.2 * vc, 1e5, far[1.2])
assert abs(ex_fast - far[1.2]) < 3e-4

# sizes of some neglected effects; thermodiffusion (defect drift in the
# temperature gradient) is also neglected, is not sized here and may be larger
mig = (0.45, 0.9)
shift_D = critical_search(silicon, grad, mig=mig) / vc - 1
shift_T = critical_search(silicon, grad, linear_T=True) / vc - 1
shift_both = critical_search(silicon, grad, linear_T=True, mig=mig) / vc - 1
radius_capture = 3e-8
barrier = 1.0
rate_real = 4 * math.pi * radius_capture * (DI + DV) * CI_cm3 * L**2 / DI
rate_barrier = rate_real * math.exp(-barrier / (kB * Tm))
shift_rec = -ex4 * 1e4 / rate_real / (kappa * d0)
shift_rec_b = -ex4 * 1e4 / rate_barrier / (kappa * d0)
lateral = math.sqrt(DI * L / vc)
stress, atom_volume = 5e6, 20e-30
x_stress = stress * atom_volume / (const.k * Tm)
stressed = (silicon[0] * math.exp(x_stress), math.exp(-x_stress), DV, DI)
shift_stress = critical_formula(stressed, grad) / vc - 1
shift_CV = critical_formula((1.01 * silicon[0], 1.0, DV, DI), grad) / vc - 1
tolerated = 1e13

print(f"melting temperature: {Tm:.0f} K; kB*Tm: {kB*Tm:.4f} eV")
print(f"formation energies V, I, mean: {E_vac:.2f}, {E_int:.2f}, {E:.2f} eV")
print(f"front concentrations V, I: {CV_cm3:.2e}, {CI_cm3:.2e} cm^-3")
print(f"diffusivities V, I: {DV:.2e}, {DI:.2e} cm^2/s")
print(f"gradient at the front: {grad/10:.2f} K/mm")
print(f"E/(kB Tm^2): {E/(kB*Tm**2):.5f} 1/K")
print(f"DI*CI: {DI*CI_cm3:.3e}; DV*CV: {DV*CV_cm3:.3e} 1/(cm s)")
print(f"decay length L: {10*L:.2f} mm")
print(f"critical ratio: {vc/grad:.4e} cm^2/(K s)")
print(f"critical ratio: {vc/grad*6000:.4f} mm^2/(K min)")
print(f"critical speed, formula: {vc*MM_MIN:.5f} mm/min")
print(f"critical speed, root search: {vc_num*MM_MIN:.5f} mm/min")
print(f"largest profile error / CI at critical speed: {profile_error:.1e}")
print(f"front effective diffusivity: {d_front:.3e} cm^2/s")
print(f"slope reduction factor, formula: {kappa:.5f}")
print(f"slope reduction factor, numerical: {slope_num/d0:.5f}")
print(f"slope d(excess)/d ln(speed): {kappa*d0*CI_cm3:.3e} cm^-3")
for r in ratios:
    print(f"speed/critical {r:.1f}: excess {far[r]*CI_cm3:+.3e}, "
          f"interpolation {d0*(1-1/r)*CI_cm3:+.3e} cm^-3")
print(f"tolerated excess (chosen): {tolerated:.1e} cm^-3")
print(f"speed window for it: +/- {100*tolerated/(kappa*d0*CI_cm3):.2f} %")
print(f"two species, rate number 1e3: excess/(CV-CI) {ex3/d0:+.5f}")
print(f"two species, rate number 1e4: excess/(CV-CI) {ex4/d0:+.5f}")
print(f"two species, 1.2 x critical, rate 1e5: {ex_fast*CI_cm3:+.3e} cm^-3")
print("shifts of the critical speed by some neglected effects (not thermodiffusion):")
print(f"migration energies V, I (rough): {mig[0]:.2f}, {mig[1]:.2f} eV")
print(f"  diffusivities falling with T: {100*shift_D:+.2f} %")
print(f"  T linear in z: {100*shift_T:+.2f} %")
print(f"  both together: {100*shift_both:+.2f} %")
print(f"capture radius (rough): {radius_capture*1e7:.2f} nm; barrier: {barrier:.1f} eV")
print(f"  rate number without, with barrier: {rate_real:.1e}, {rate_barrier:.1e}")
print(f"  finite recombination, no barrier: {100*shift_rec:+.1e} %")
print(f"  finite recombination, barrier: {100*shift_rec_b:+.1e} %")
print(f"stress (rough): {stress/1e6:.0f} MPa; atomic volume: {atom_volume*1e30:.0f} A^3")
print(f"  energy shift, V down and I up: {stress*atom_volume/const.e*1e3:.3f} meV")
print(f"  stress: {100*shift_stress:+.2f} %")
print(f"  CV larger by 1 %: {100*shift_CV:+.2f} %")
print(f"lateral interstitial diffusion length within the time L/speed: {10*lateral:.1f} mm")
print("no test failed")
```

Running it gives:

```
melting temperature: 1685 K; kB*Tm: 0.1452 eV
formation energies V, I, mean: 3.90, 4.10, 4.00 eV
front concentrations V, I: 8.00e+14, 6.00e+14 cm^-3
diffusivities V, I: 4.00e-05, 5.00e-04 cm^2/s
gradient at the front: 3.00 K/mm
E/(kB Tm^2): 0.01635 1/K
DI*CI: 3.000e+11; DV*CV: 3.200e+10 1/(cm s)
decay length L: 20.39 mm
critical ratio: 2.1907e-05 cm^2/(K s)
critical ratio: 0.1314 mm^2/(K min)
critical speed, formula: 0.39433 mm/min
critical speed, root search: 0.39433 mm/min
largest profile error / CI at critical speed: 1.5e-05
front effective diffusivity: 2.371e-04 cm^2/s
slope reduction factor, formula: 0.84964
slope reduction factor, numerical: 0.84964
slope d(excess)/d ln(speed): 1.699e+14 cm^-3
speed/critical 0.8: excess -4.088e+13, interpolation -5.000e+13 cm^-3
speed/critical 0.9: excess -1.856e+13, interpolation -2.222e+13 cm^-3
speed/critical 1.1: excess +1.567e+13, interpolation +1.818e+13 cm^-3
speed/critical 1.2: excess +2.906e+13, interpolation +3.333e+13 cm^-3
speed/critical 2.0: excess +9.192e+13, interpolation +1.000e+14 cm^-3
tolerated excess (chosen): 1.0e+13 cm^-3
speed window for it: +/- 5.88 %
two species, rate number 1e3: excess/(CV-CI) +0.00870
two species, rate number 1e4: excess/(CV-CI) +0.00090
two species, 1.2 x critical, rate 1e5: +2.908e+13 cm^-3
shifts of the critical speed by some neglected effects (not thermodiffusion):
migration energies V, I (rough): 0.45, 0.90 eV
  diffusivities falling with T: -3.50 %
  T linear in z: +1.09 %
  both together: -2.46 %
capture radius (rough): 0.30 nm; barrier: 1.0 eV
  rate number without, with barrier: 1.0e+09, 1.0e+06
  finite recombination, no barrier: -1.0e-06 %
  finite recombination, barrier: -1.0e-03 %
stress (rough): 5 MPa; atomic volume: 20 A^3
  energy shift, V down and I up: 0.624 meV
  stress: -3.44 %
  CV larger by 1 %: -3.96 %
lateral interstitial diffusion length within the time L/speed: 12.5 mm
no test failed
```
